# Isothermal Solidification Time in Transient Liquid Phase Bonding: test program

```python
"""Isothermal solidification time in transient liquid phase bonding.

Result under test: a liquid layer of width W and solute volume fraction c_L,
between two thick solids (initial fraction c_0, interface fraction c_s,
diffusivity D), solidifies in
    t = W^2 / (16 lam^2 D),
    sqrt(pi) lam exp(lam^2) (1 + erf(lam)) = k / (1 - k),
    k = (c_s - c_0) / (c_L - c_0).
For small k this tends to the fixed-surface uptake estimate
    t_A = pi W^2 / (16 D k^2).
The estimate with the surface held at the original contact plane is
    t_B = t_A (1 - k)^2.
Lengths are in micrometres and times in seconds in the worked example.
The simulations use half the liquid width as length unit and D = 1.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import erf


def front_constant(k):
    """Dimensionless speed lam of the solidification front."""
    target = k / (1 - k)
    return brentq(lambda y: np.sqrt(np.pi) * y * np.exp(y * y)
                  * (1 + erf(y)) - target, 0.0, 5.0, xtol=1e-15)


def moving_time(width, k, diffusivity):
    return width**2 / (16 * front_constant(k)**2 * diffusivity)


def uptake_time(width, k, diffusivity):
    return np.pi * width**2 / (16 * diffusivity * k**2)


def simulate(c_s, c_L, c_0, n, length, slope=0.0, t_max=200.0):
    """Conservative two-phase diffusion in half a joint, centre at cell 0.

    A cell above c_s contains liquid and presents c_s to its neighbours.
    The solid diffusivity is 1 + slope * c / c_s.
    Returns the times of full and of half solidification.
    """
    c = np.full(int(round(length * n)), float(c_0))
    c[:n] = c_L
    ratio = 0.4 / (1 + slope)
    dt = ratio / n**2
    time, half_time = 0.0, None
    while time < t_max:
        u = np.minimum(c, c_s)
        if slope:
            u = u + slope * u * u / (2 * c_s)
        moved = ratio * (u[:-1] - u[1:])
        c[:-1] -= moved
        c[1:] += moved
        time += dt
        if half_time is None and c[n // 2] <= c_s:
            half_time = time
        if c[0] <= c_s:
            return time, half_time
    return np.inf, half_time


# Uptake by a half-space with fixed surface value 1, at D t = 1
dx = 0.02
c = np.zeros(400)
for _ in range(int(round(1 / (0.25 * dx**2)))):
    padded = np.concatenate(([2 - c[0]], c, [c[-1]]))
    c = c + 0.25 * (padded[2:] - 2 * c + padded[:-2])
uptake_numeric = c.sum() * dx
uptake_formula = 2 / np.sqrt(np.pi)
assert abs(uptake_numeric / uptake_formula - 1) < 0.005

# Bounds over the whole range of k, and the small-k expansion
for k_test in np.linspace(0.01, 0.95, 95):
    t_test = moving_time(2.0, k_test, 1.0)
    t_upper = uptake_time(2.0, k_test, 1.0)
    assert t_upper * (1 - k_test)**2 < t_test < t_upper
k_small = 1e-3
slope_numeric = (moving_time(2.0, k_small, 1.0)
                 / uptake_time(2.0, k_small, 1.0) - 1) / k_small
slope_formula = -(2 - 4 / np.pi)
assert abs(slope_numeric - slope_formula) < 0.005

# Worked example: silver / copper foil / silver, rough typical values
T = 1093.0            # K
T_melt = 1235.0       # K, silver
x_s, x_L = 0.11, 0.31  # atom fractions of copper, solidus and liquidus
a_Ag, a_Cu = 0.409, 0.361   # nm, cubic cells with four atoms
D = 0.07              # um^2/s
Q = 2.0               # eV
W0 = 5.0              # um
V_Ag = constants.N_A * (a_Ag * 1e-7)**3 / 4   # cm^3/mol
V_Cu = constants.N_A * (a_Cu * 1e-7)**3 / 4


def volume_fraction(x):
    return x * V_Cu / (x * V_Cu + (1 - x) * V_Ag)


c_s, c_L = volume_fraction(x_s), volume_fraction(x_L)
k = c_s / c_L
W = W0 / c_L
lam = front_constant(k)
t_exact = moving_time(W, k, D)
t_A = uptake_time(W, k, D)
t_B = t_A * (1 - k)**2

# Two-phase simulation against the moving-interface formula
sim_full, sim_half = simulate(c_s, c_L, 0.0, 80, 16)
scaled_exact = moving_time(2.0, k, 1.0)
assert abs(sim_full / scaled_exact - 1) < 0.01
assert abs(sim_half / sim_full - 0.25) < 0.01
sim_alloy, _ = simulate(0.20, 0.65, 0.05, 40, 22)
alloy_exact = moving_time(2.0, 0.15 / 0.60, 1.0)
assert abs(sim_alloy / alloy_exact - 1) < 0.02

# Finite base: just below and just above the least thickness
least_length = c_L / c_s
thin_time, _ = simulate(c_s, c_L, 0.0, 20, 0.95 * least_length, t_max=60)
thick_time, _ = simulate(c_s, c_L, 0.0, 20, 1.10 * least_length, t_max=60)
assert np.isinf(thin_time) and np.isfinite(thick_time)
assert thick_time > scaled_exact
base_min = 0.5 * W0 * (1 / c_s - 1)

# Sizes of neglected effects
coarse, _ = simulate(c_s, c_L, 0.0, 40, 16)
doubled, _ = simulate(c_s, c_L, 0.0, 40, 20, slope=1.0)
variable_D_factor = doubled / coarse
assert 0.5 < variable_D_factor < 1.0
D_liquid = 3000.0     # um^2/s, rough
mixing_time = (W / 2)**2 / D_liquid
gb_width, grain, gb_ratio = 0.5e-3, 50.0, 1e4   # um, um, D_gb/D; rough
gb_gain = 2 * gb_width / grain * gb_ratio
k_B = constants.k / constants.e


def time_at(temp):
    """Arrhenius D; straight solidus and liquidus from the melting point."""
    scale = (T_melt - temp) / (T_melt - T)
    s, l = volume_fraction(x_s * scale), volume_fraction(x_L * scale)
    d = D * np.exp(-Q / k_B * (1 / temp - 1 / T))
    return moving_time(W0 / l, s / l, d)


assert mixing_time < 1e-3 * t_exact
t_atom = np.pi * W0**2 / (16 * D * x_s**2)

print("TESTS (length unit W/2, time unit (W/2)^2/D)")
print(f"Half-space uptake at Dt=1, numerical: {uptake_numeric:.4f}")
print(f"Half-space uptake at Dt=1, formula: {uptake_formula:.4f}")
print(f"Full solidification, simulation: {sim_full:.3f}")
print(f"Full solidification, formula: {scaled_exact:.3f}")
print(f"Half-gap time / full time, simulation: {sim_half/sim_full:.4f}")
print(f"Case c_0=0.05 c_s=0.20 c_L=0.65, simulation: {sim_alloy:.3f}")
print(f"Same case, formula: {alloy_exact:.3f}")
print(f"Small-k slope of t/t_A, numerical: {slope_numeric:.4f}")
print(f"Small-k slope of t/t_A, formula: {slope_formula:.4f}")
print("EXAMPLE: Ag / Cu foil / Ag, rough inputs")
print(f"Temperature: {T:.0f} K; silver melting point: {T_melt:.0f} K")
print(f"Foil thickness W0: {W0:.1f} um")
print(f"Solid diffusivity D: {D:.3f} um^2/s")
print(f"Activation energy: {Q:.1f} eV")
print(f"Copper atom fractions, solidus, liquidus: {x_s:.2f}, {x_L:.2f}")
print(f"Lattice constants Ag, Cu: {a_Ag:.3f}, {a_Cu:.3f} nm")
print(f"Molar volumes Ag, Cu: {V_Ag:.2f}, {V_Cu:.2f} cm^3/mol")
print(f"Volume fractions c_s, c_L: {c_s:.4f}, {c_L:.4f}")
print(f"k: {k:.4f}; k/(1-k): {k/(1-k):.4f}; lambda: {lam:.4f}")
print(f"Liquid width W (solid-equivalent): {W:.2f} um")
print(f"Uptake estimate t_A: {t_A:.0f} s = {t_A/3600:.2f} h")
print(f"Contact-plane estimate t_B: {t_B:.0f} s")
print(f"Moving-interface time t: {t_exact:.0f} s = {t_exact/3600:.2f} h")
print(f"t/t_A: {t_exact/t_A:.3f}; t/t_B: {t_exact/t_B:.3f}")
print(f"First-order expansion of t/t_A: {1 + slope_formula*k:.3f}")
print(f"t_A with atom fractions misused: {t_atom:.0f} s")
print(f"Time t for a foil twice as thick: {moving_time(2*W, k, D):.0f} s")
print("NEGLECTED EFFECTS")
print(f"Diffusion length 2 sqrt(Dt): {2*np.sqrt(D*t_exact):.1f} um")
print(f"Least base thickness per side: {base_min:.1f} um")
print("Half-joint length 1.10 times the least value: time factor "
      f"{thick_time/scaled_exact:.2f}")
print(f"D doubling from base to interface: time factor "
      f"{variable_D_factor:.3f}")
print(f"Liquid diffusivity (rough): {D_liquid:.0f} um^2/s")
print(f"Liquid mixing time: {mixing_time:.3f} s")
print(f"Boundary width, grain size: {gb_width*1e3:.1f} nm, {grain:.0f} um")
print(f"Boundary/lattice diffusivity ratio (rough): {gb_ratio:.0f}")
print(f"Grain-boundary gain in D: {100*gb_gain:.0f} %")
print(f"Time with that gain: {t_exact/(1+gb_gain):.0f} s")
print(f"Time if 10 % of the liquid is lost: "
      f"{moving_time(0.9*W, k, D):.0f} s")
print(f"Time at {T-10:.0f} K: {time_at(T-10):.0f} s")
print(f"Time at {T+10:.0f} K: {time_at(T+10):.0f} s")
print("checks complete")
```

Output:

```
TESTS (length unit W/2, time unit (W/2)^2/D)
Half-space uptake at Dt=1, numerical: 1.1284
Half-space uptake at Dt=1, formula: 1.1284
Full solidification, simulation: 5.369
Full solidification, formula: 5.370
Half-gap time / full time, simulation: 0.2499
Case c_0=0.05 c_s=0.20 c_L=0.65, simulation: 10.240
Same case, formula: 10.245
Small-k slope of t/t_A, numerical: -0.7268
Small-k slope of t/t_A, formula: -0.7268
EXAMPLE: Ag / Cu foil / Ag, rough inputs
Temperature: 1093 K; silver melting point: 1235 K
Foil thickness W0: 5.0 um
Solid diffusivity D: 0.070 um^2/s
Activation energy: 2.0 eV
Copper atom fractions, solidus, liquidus: 0.11, 0.31
Lattice constants Ag, Cu: 0.409, 0.361 nm
Molar volumes Ag, Cu: 10.30, 7.08 cm^3/mol
Volume fractions c_s, c_L: 0.0783, 0.2360
k: 0.3319; k/(1-k): 0.4967; lambda: 0.2158
Liquid width W (solid-equivalent): 21.18 um
Uptake estimate t_A: 11429 s = 3.17 h
Contact-plane estimate t_B: 5102 s
Moving-interface time t: 8607 s = 2.39 h
t/t_A: 0.753; t/t_B: 1.687
First-order expansion of t/t_A: 0.759
t_A with atom fractions misused: 5795 s
Time t for a foil twice as thick: 34426 s
NEGLECTED EFFECTS
Diffusion length 2 sqrt(Dt): 49.1 um
Least base thickness per side: 29.4 um
Half-joint length 1.10 times the least value: time factor 1.41
D doubling from base to interface: time factor 0.604
Liquid diffusivity (rough): 3000 um^2/s
Liquid mixing time: 0.037 s
Boundary width, grain size: 0.5 nm, 50 um
Boundary/lattice diffusivity ratio (rough): 10000
Grain-boundary gain in D: 20 %
Time with that gain: 7172 s
Time if 10 % of the liquid is lost: 6971 s
Time at 1083 K: 9108 s
Time at 1103 K: 8243 s
checks complete
```
